**Charging time of thin double layers between blocking plates**

For a small voltage step, a symmetric 1:1 electrolyte with thin double layers charges in the time λL/D, where λ is the Debye length, L half the plate separation and D the common ion diffusivity. The program builds finite-volume equations from charge conservation and Gauss's law, and asserts that their decay rates agree with the derived root conditions for both thin and thick layers. It also integrates the full nonlinear equations for both ions and asserts that the layer charge follows a single exponential within 1 % of the final charge. For the example cell the Debye time is 47.6 ns and λL/D is 4.88 µs; the layers hold 0.97 % of their final charge after the first and 63.3 % after the second. Halving the mobility in the bulk nearly doubles the charging time, while halving it only near the plates adds about 3 %. The output also sizes neglected effects: an assumed compact layer shortens the time by 20 %, and a step to ±100 mV lengthens it 2.5 times.

## Numerical check

```python
"""
Result under test: between ideally blocking plates a distance 2L apart, a
symmetric 1:1 electrolyte with thin double layers charges, after a small
voltage step, as 1 - exp(-t/tau) with tau = lambda*L/D, not in the Debye
time lambda^2/D.
Symbols: lambda = Debye length, L = half the gap, D = ion diffusivity,
ell = L/lambda, V = potential of the right plate (the left one is at -V).
Reduced units in the numerical solvers: length lambda, time lambda^2/D,
potential kT/e, ion density n0 (bulk density of each ion),
charge density 2*e*n0.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.linalg import eigvals, expm
from scipy.optimize import brentq


def make_mesh(ell, cells_half, stretch=7.0):
    """Faces of a symmetric mesh on (-ell, ell), refined at both plates."""
    s = np.linspace(0.0, 1.0, cells_half + 1)
    if stretch > 0:
        s = np.sinh(stretch * s) / np.sinh(stretch)
    depth = ell * s
    return np.concatenate([-ell + depth, (ell - depth[::-1])[1:]])


def face_field(charge, width, drop, compact):
    """Field on all faces from Gauss's law and the imposed voltage."""
    w = width[:, None]
    rise = np.vstack([np.zeros((1, charge.shape[1])),
                      np.cumsum(charge * w, axis=0)])
    integral = np.sum(w * (rise[1:] + rise[:-1]) / 2, axis=0)
    integral = integral + compact * rise[-1]
    first = (-drop - integral) / (width.sum() + 2 * compact)
    return first + rise


def divergence_rate(flux, width):
    """Rate of change of cell densities; no flux through the plates."""
    wall = np.zeros((1, flux.shape[1]))
    return -np.diff(np.vstack([wall, flux, wall]), axis=0) / width[:, None]


def linear_matrix(faces, compact=0.0, mobility=None):
    """Generator of the linearized charge dynamics, plates short-circuited."""
    width = np.diff(faces)
    centre = (faces[1:] + faces[:-1]) / 2
    dist = np.diff(centre)[:, None]
    unit = np.eye(width.size)
    field = face_field(unit, width, 0.0, compact)[1:-1]
    flux = -np.diff(unit, axis=0) / dist + field
    if mobility is not None:
        flux = flux * mobility[:, None]
    return divergence_rate(flux, width)


def decay_rates(matrix):
    """Sorted nonzero decay rates; the zero one is conserved net charge."""
    values = -eigvals(matrix)
    assert np.max(np.abs(values.imag)) < 1e-5
    assert values.real.min() > -1e-6
    rates = np.sort(values.real)
    return rates[rates > 1e-5]


def slow_root(ell):
    """Slow rate from the root condition, for ell^2 > 3."""
    q = brentq(lambda k: 1 - k**2 - np.tanh(k * ell) / (k * ell),
               1e-3, 1.0, xtol=1e-14)
    return 1 - q**2


def fast_root(ell, n):
    """Rate of the n-th odd mode with an oscillating profile."""
    y = brentq(lambda z: np.sin(z) - z * (1 + (z / ell)**2) * np.cos(z),
               n * np.pi + 1e-2 * (n == 0), (n + 0.5) * np.pi)
    return 1 + (y / ell)**2


def charge_cell(ell, zeta, d_plus=1.0, d_minus=1.0, cells_half=100):
    """Full nonlinear two-ion dynamics after a step to +-zeta."""
    faces = make_mesh(ell, cells_half)
    width = np.diff(faces)
    centre = (faces[1:] + faces[:-1]) / 2
    dist = np.diff(centre)[:, None]
    n = width.size

    def rhs(t, y):
        plus, minus = y[:n], y[n:]
        field = face_field((plus - minus) / 2, width, 2 * zeta, 0.0)[1:-1]
        f_plus = d_plus * (-np.diff(plus, axis=0) / dist
                           + field * (plus[1:] + plus[:-1]) / 2)
        f_minus = d_minus * (-np.diff(minus, axis=0) / dist
                             - field * (minus[1:] + minus[:-1]) / 2)
        return np.vstack([divergence_rate(f_plus, width),
                          divergence_rate(f_minus, width)])

    t_end = 4 * ell**2
    run = solve_ivp(rhs, (0, t_end), np.ones(2 * n), method="BDF",
                    vectorized=True, dense_output=True,
                    rtol=1e-6, atol=1e-9)
    assert run.success

    def layer_charge(t):
        y = run.sol(t)
        return -np.sum((width * (y[:n] - y[n:]) / 2)[n // 2:])

    final = layer_charge(t_end)
    target = (1 - np.exp(-1)) * final
    t63 = brentq(lambda t: layer_charge(t) - target, 1e-3, 20 * ell)
    y_end = run.sol(t_end)
    mid_salt = np.sqrt(y_end[n // 2] * y_end[n + n // 2])
    return layer_charge, final, t63, mid_salt


# ---- Example inputs (rough values for a dilute aqueous 1:1 salt) ----
eps_r = 80.0
temperature = 300.0          # K
density_nm3 = 6.0e-4         # ions of each sign per nm^3
diff_cm2s = 2.0e-5           # cm^2/s
gap_nm = 2000.0
plate_mV = 5.0
large_mV = 100.0
compact_nm, compact_eps = 0.3, 10.0
warm_K, diff_rise = 10.0, 0.02

# ---- Scales, evaluated in atomic units and then converted ----
a0 = sc.physical_constants["Bohr radius"][0]
hartree = sc.physical_constants["Hartree energy"][0]
t_au = sc.physical_constants["atomic unit of time"][0]
theta = sc.k * temperature / hartree
n_au = density_nm3 * 1e27 * a0**3
d_au = diff_cm2s * 1e-4 * t_au / a0**2
half_au = gap_nm * 1e-9 / 2 / a0
lam_au = np.sqrt(eps_r * theta / (8 * np.pi * n_au))
tau_au = lam_au * half_au / d_au
lam_nm = lam_au * a0 * 1e9
debye_ns = lam_au**2 / d_au * t_au * 1e9
tau_us = tau_au * t_au * 1e6
salt_us = half_au**2 / d_au * t_au * 1e6
ell = half_au / lam_au
lam_si = np.sqrt(sc.epsilon_0 * eps_r * sc.k * temperature
                 / (2 * sc.e**2 * density_nm3 * 1e27))
assert abs(lam_si * 1e9 / lam_nm - 1) < 1e-6
kT_eV = sc.k * temperature / sc.e
zeta = plate_mV * 1e-3 / kT_eV

# ---- Debye time: decay of a charge cloud far from the plates ----
faces = make_mesh(30.0, 150, 0)
x = (faces[1:] + faces[:-1]) / 2
cloud_width = 4.0
cloud = np.exp(-x**2 / (2 * cloud_width**2))
later = expm(linear_matrix(faces)) @ cloud
middle = x.size // 2
cloud_left = later[middle] / cloud[middle]
cloud_theory = np.exp(-1) * cloud_width / np.sqrt(cloud_width**2 + 2)
assert abs(cloud_left / cloud_theory - 1) < 2e-3

# ---- Whole low end of the spectrum at ell = 10 ----
ell_test = 10.0
faces = make_mesh(ell_test, 200, 0)
matrix = linear_matrix(faces)
rates10 = decay_rates(matrix)
predicted = [slow_root(ell_test)]
predicted += [fast_root(ell_test, n) for n in range(1, 6)]
predicted += [1 + (n * np.pi / ell_test)**2 for n in range(1, 6)]
predicted = np.sort(predicted)[:7]
assert np.max(np.abs(rates10[:7] / predicted - 1)) < 2e-3
assert rates10[0] < 1 < rates10[1]

# ---- Share of the charge carried by the slow mode at ell = 10 ----
x = (faces[1:] + faces[:-1]) / 2
steady = np.sinh(x) / np.sinh(ell_test)
t_late = 20.0
remaining = expm(matrix * t_late) @ steady
right = x > 0
amplitude = (remaining[right].sum() / steady[right].sum()
             * np.exp(rates10[0] * t_late))
r = slow_root(ell_test)
residue = 1 / (r * ell_test * (1 - r / (2 * (1 - r))))
assert abs(amplitude - residue) < 1e-3
# the residue must approach 1 + 3/(8 ell^2) for thinner layers
r = slow_root(100.0)
residue100 = 1 / (r * 100.0 * (1 - r / (2 * (1 - r))))
assert abs((residue100 - 1) * 100.0**2 - 3 / 8) < 0.03

# ---- Charging time against plate separation ----
table = []
for size in (25.0, 50.0, 100.0, 200.0):
    time_fv = 1 / decay_rates(linear_matrix(make_mesh(size, 100)))[0]
    assert abs(time_fv * slow_root(size) - 1) < 3e-3
    expansion = size * (1 - 1 / (2 * size))
    assert abs(1 / slow_root(size) / expansion - 1) < 1 / size**2
    table.append((size, time_fv))

# ---- Thick layers: no mode slower than the Debye time ----
thick = decay_rates(linear_matrix(make_mesh(1.0, 100, 0)))[0]
assert abs(thick / fast_root(1.0, 0) - 1) < 2e-3
assert thick > 1

# ---- Example cell: mesh convergence and cause of the delay ----
faces = make_mesh(ell, 100)
time_coarse = 1 / decay_rates(linear_matrix(faces))[0]
time_fine = 1 / decay_rates(linear_matrix(make_mesh(ell, 200)))[0]
mesh_shift = time_fine / time_coarse - 1
assert abs(mesh_shift) < 2e-3
near_plate = ell - np.abs(faces[1:-1]) < 5.0
slow_bulk = np.where(near_plate, 1.0, 0.5)
slow_edge = np.where(near_plate, 0.5, 1.0)
ratio_bulk = 1 / decay_rates(
    linear_matrix(faces, mobility=slow_bulk))[0] / time_coarse
ratio_edge = 1 / decay_rates(
    linear_matrix(faces, mobility=slow_edge))[0] / time_coarse
assert ratio_bulk > 1.9 and 1.0 < ratio_edge < 1.06

# ---- Compact layer in series with the diffuse layer ----
compact = compact_nm * eps_r / compact_eps / lam_nm
time_compact = 1 / decay_rates(linear_matrix(faces, compact=compact))[0]
assert abs(time_compact * (1 + compact) / ell - 1) < 0.015

# ---- Full nonlinear dynamics for the example ----
layer_charge, q_end, t63, _ = charge_cell(ell, zeta)
assert abs(q_end / zeta - 1) < 0.01
assert abs(t63 / ell - 1) < 0.015
for t in (0.2 * ell, 0.5 * ell, ell, 2 * ell, 4 * ell):
    assert abs(layer_charge(t) / q_end - (1 - np.exp(-t / ell))) < 0.01
part_debye = layer_charge(1.0) / q_end
part_tau = layer_charge(ell) / q_end
assert abs(part_debye * ell - 1) < 0.05

# ---- Unequal diffusivities with the same mean ----
t63_unequal = charge_cell(ell, zeta, 0.8, 1.2)[2]
assert abs(t63_unequal / t63 - 1) < 0.03

# ---- Large step: Gouy-Chapman charge and slower charging ----
zeta_large = large_mV * 1e-3 / kT_eV
_, q_large, t63_large, mid_salt = charge_cell(ell, zeta_large)
q_gc = 2 * np.sqrt(mid_salt) * np.sinh(zeta_large / 2)
assert abs(q_large / q_gc - 1) < 0.01
assert t63_large > 1.2 * t63 and mid_salt < 1

# ---- Engineering quantities ----
charge_unit = 2 * sc.e * density_nm3 * 1e27 * lam_nm * 1e-9 * 100
conductivity = (2 * density_nm3 * 1e27 * sc.e**2 * diff_cm2s * 1e-4
                / (sc.k * temperature))
resistance = gap_nm * 1e-9 / conductivity * 1e4
capacitance = sc.epsilon_0 * eps_r / (2 * lam_nm * 1e-9) * 100
peak_field = plate_mV * 1e-3 / (lam_nm * 1e-7) * 1e-6
bjerrum_nm = a0 * 1e9 / (eps_r * theta)
warm_change = (1 + diff_rise)**(-warm_K) - 1

print("INPUTS (rough, dilute aqueous 1:1 salt)")
print(f"relative permittivity: {eps_r:.0f}")
print(f"temperature: {temperature:.0f} K")
print(f"density of each ion: {density_nm3:.1e} nm^-3")
print(f"diffusivity: {diff_cm2s:.1e} cm^2/s")
print(f"plate separation: {gap_nm:.0f} nm")
print(f"plate potentials: +-{plate_mV:.0f} mV")
print("SCALES")
print(f"thermal energy: {kT_eV:.5f} eV")
print(f"plate potential / thermal voltage: {zeta:.4f}")
print(f"Debye length: {lam_nm:.3f} nm")
print(f"half gap / Debye length: {ell:.2f}")
print(f"Debye time: {debye_ns:.2f} ns")
print(f"charging time lambda*L/D: {tau_us:.3f} us")
print(f"same charging time: {tau_au:.4e} atomic units")
print(f"salt diffusion time L^2/D: {salt_us:.1f} us")
print(f"bulk resistance x area: {resistance:.4f} ohm cm^2")
print(f"two layers in series: {capacitance:.3f} uF/cm^2")
print("FULL NONLINEAR DYNAMICS, EXAMPLE")
print(f"final layer charge: {q_end * charge_unit:.5f} uC/cm^2")
print(f"linear-theory charge: {zeta * charge_unit:.5f} uC/cm^2")
print(f"charged after one Debye time: {100 * part_debye:.3f} %")
print(f"charged after lambda*L/D: {100 * part_tau:.2f} %")
print(f"time to 1-1/e of charge: {t63 * debye_ns / 1e3:.3f} us")
print("TESTS OF THE MECHANISM")
print(f"bulk cloud left after Debye time: {cloud_left:.4f}")
print(f"same, predicted: {cloud_theory:.4f}")
print(f"L/lambda=10, slowest rate x Debye time: {rates10[0]:.4f}")
print(f"L/lambda=10, next rate x Debye time: {rates10[1]:.4f}")
print(f"L/lambda=10, slow-mode amplitude: {amplitude:.4f}")
for size, value in table:
    print(f"L/lambda={size:.0f}: time / Debye time = {value:.2f}")
print(f"L/lambda=1: time / Debye time = {1 / thick:.3f}")
print(f"mobility halved in bulk: time x {ratio_bulk:.3f}")
print(f"halved within 5 lambda of plates: time x {ratio_edge:.3f}")
print(f"shift on doubling the mesh: {100 * mesh_shift:.4f} %")
print("NEGLECTED EFFECTS")
print(f"compact layer assumed: {compact_nm} nm, eps {compact_eps:.0f}")
print(f"its effective thickness / lambda: {compact:.3f}")
print(f"time with it: {time_compact * debye_ns / 1e3:.3f} us")
print(f"D ratio 0.8:1.2, shift of first e-folding time: {100 * (t63_unequal / t63 - 1):.2f} %")
print(f"plates at +-{large_mV:.0f} mV: time x {t63_large / t63:.2f}")
print(f"  charge / linear charge: {q_large / zeta_large:.3f}")
print(f"  midplane salt / initial salt: {mid_salt:.3f}")
print(f"Bjerrum length / (2 lambda): {bjerrum_nm / (2 * lam_nm):.4f}")
print(f"layer field at +-{plate_mV:.0f} mV: {peak_field:.5f} MV/cm")
print(f"assumed rise of D, compounded: {100 * diff_rise:.0f} % per K")
print(f"time change when {warm_K:.0f} K warmer: {100 * warm_change:.1f} %")
print("finished without a failed check")
```

It prints:

```
INPUTS (rough, dilute aqueous 1:1 salt)
relative permittivity: 80
temperature: 300 K
density of each ion: 6.0e-04 nm^-3
diffusivity: 2.0e-05 cm^2/s
plate separation: 2000 nm
plate potentials: +-5 mV
SCALES
thermal energy: 0.02585 eV
plate potential / thermal voltage: 0.1934
Debye length: 9.759 nm
half gap / Debye length: 102.47
Debye time: 47.62 ns
charging time lambda*L/D: 4.880 us
same charging time: 2.0173e+11 atomic units
salt diffusion time L^2/D: 500.0 us
bulk resistance x area: 1.3446 ohm cm^2
two layers in series: 3.629 uF/cm^2
FULL NONLINEAR DYNAMICS, EXAMPLE
final layer charge: 0.03633 uC/cm^2
linear-theory charge: 0.03629 uC/cm^2
charged after one Debye time: 0.972 %
charged after lambda*L/D: 63.32 %
time to 1-1/e of charge: 4.866 us
TESTS OF THE MECHANISM
bulk cloud left after Debye time: 0.3469
same, predicted: 0.3468
L/lambda=10, slowest rate x Debye time: 0.1058
L/lambda=10, next rate x Debye time: 1.0987
L/lambda=10, slow-mode amplitude: 1.0050
L/lambda=25: time / Debye time = 24.48
L/lambda=50: time / Debye time = 49.48
L/lambda=100: time / Debye time = 99.46
L/lambda=200: time / Debye time = 199.42
L/lambda=1: time / Debye time = 0.377
mobility halved in bulk: time x 1.967
halved within 5 lambda of plates: time x 1.034
shift on doubling the mesh: 0.0247 %
NEGLECTED EFFECTS
compact layer assumed: 0.3 nm, eps 10
its effective thickness / lambda: 0.246
time with it: 3.906 us
D ratio 0.8:1.2, shift of first e-folding time: 0.33 %
plates at +-100 mV: time x 2.51
  charge / linear charge: 1.708
  midplane salt / initial salt: 0.952
Bjerrum length / (2 lambda): 0.0357
layer field at +-5 mV: 0.00512 MV/cm
assumed rise of D, compounded: 2 % per K
time change when 10 K warmer: -18.0 %
finished without a failed check
```
